# Island Density Scaling in Two-Dimensional Film Growth from Mean-Field Rate Equations: a numerical check

```python
"""Island density in two-dimensional film growth, critical size i.
Result under test, at fixed coverage theta and temperature:
  N = [(i+2) K_i s_i theta / s**(i+1)]**(1/(i+2)) * (F/D)**(i/(i+2))
N: stable islands per site; F: flux (monolayers/s); D: adatom diffusion
coefficient (sites^2/s); s, s_i: capture numbers of islands and of critical
clusters; K_i = c_i exp(E_i/kT): equilibrium weight of the critical cluster.
Energies are in eV, lengths on the lattice in site spacings.
"""
import math
import random
import numpy as np
from scipy.constants import k as k_joule, e as e_charge
from scipy.integrate import solve_ivp, solve_bvp
from scipy.optimize import brentq
from scipy.spatial import cKDTree
from scipy.special import k0, k1


def closed_form(ratio, size, weight, small, big, theta):
    """Derived island density; ratio = D/F."""
    base = (size + 2) * weight * small * theta / big**(size + 1)
    return (base / ratio**size)**(1 / (size + 2))


# ---- Equilibrium of small clusters: exact sum over a 4 x 4 periodic lattice
def right(c):
    return ((c << 1) & 0xEEEE) | ((c >> 3) & 0x1111)


def left(c):
    return ((c >> 1) & 0x7777) | ((c << 3) & 0x8888)


def up(c):
    return ((c << 4) | (c >> 12)) & 0xFFFF


def down(c):
    return ((c >> 4) | (c << 12)) & 0xFFFF


def cluster_densities(fugacity, bond):
    """Mean number of clusters of each size per site; bond = E_bond/kT."""
    total, counts = 1.0, [0.0] * 17
    for config in range(1, 1 << 16):
        bonds = (config & right(config)).bit_count()
        bonds += (config & up(config)).bit_count()
        weight = fugacity**config.bit_count() * math.exp(bond * bonds)
        total += weight
        rest = config
        while rest:
            cluster, previous = rest & -rest, 0
            while cluster != previous:
                previous = cluster
                cluster |= (right(cluster) | left(cluster)
                            | up(cluster) | down(cluster)) & config
            counts[cluster.bit_count()] += weight
            rest &= ~cluster
    return [c / total / 16 for c in counts]


bond_test = 5.0
weights = [1.0, 2 * math.exp(bond_test), 6 * math.exp(2 * bond_test)]
dens = cluster_densities(1e-6, bond_test)
law_ratio = [dens[s] / dens[1]**s / weights[s - 1] for s in (2, 3)]
assert max(abs(r - 1) for r in law_ratio) < 1e-3


# ---- Full kinetics in logarithmic variables, coverage as the clock
def grow_islands(ratio, size, weight, captures, theta_end, shadow=0.0):
    """Densities of clusters 1..size and of stable islands at theta_end.

    Detachment rates follow from detailed balance. shadow=1 removes from the
    adatom supply the atoms that land on islands and join them directly.
    """
    start = 1e-8

    def rates(log_theta, logs):
        theta, n = math.exp(log_theta), np.exp(logs)
        small, big = captures(theta, n[0], n[-1])
        net = small * ratio * n[0] * n[:size]
        for s in range(size - 1):
            net[s] -= small * ratio * weight[s] / weight[s + 1] * n[s + 1]
        change = np.empty(size + 1)
        change[1:] = net
        change[1:-1] -= net[1:]
        change[0] = (1 - shadow * theta - net[0] - net.sum()
                     - big * ratio * n[0] * n[-1])
        return theta * change / n

    first = [weight[s] * start**(s + 1) for s in range(size)]
    first.append(3 * ratio * weight[size - 1] * start**(size + 2) / (size + 2))
    run = solve_ivp(rates, (math.log(start), math.log(theta_end)),
                    np.log(first), method="Radau", rtol=1e-7, atol=1e-8)
    assert run.success
    return np.exp(run.y[:, -1])


def slope(ratios, densities):
    """Exponent of F/D from a straight line in logarithms."""
    return -np.polyfit(np.log(ratios), np.log(densities), 1)[0]


theta = 0.1
fixed_small, fixed_big = 3.0, 5.0
far_ratios = [1e10, 1e12]
kinetic_rows = []
for size in (1, 2, 3):
    runs = [grow_islands(r, size, weights,
                         lambda t, a, b: (fixed_small, fixed_big), theta)
            for r in far_ratios]
    found = [run[-1] for run in runs]
    derived = [closed_form(r, size, weights[size - 1], fixed_small,
                           fixed_big, theta) for r in far_ratios]
    assert np.allclose(found, derived, rtol=0.01)
    exponent = slope(far_ratios, found)
    assert abs(exponent - size / (size + 2)) < 0.002
    steady = runs[0][0] * fixed_big * far_ratios[0] * found[0]
    assert abs(steady - 1) < 0.01
    balance = runs[0][size - 1] / runs[0][0]**size / weights[size - 1]
    assert abs(balance - 1) < 0.02
    kinetic_rows.append((size, exponent, found[0], derived[0]))


# ---- Capture number of a disc of radius x screening lengths
def screened(x):
    return 2 * math.pi * x * k1(x) / k0(x)


x_test = 0.4
mesh = x_test + 20 * np.linspace(0, 1, 400)**2
profile = solve_bvp(lambda r, g: np.vstack([g[1], g[0] - 1 - g[1] / r]),
                    lambda a, b: np.array([a[0], b[0] - 1]), mesh,
                    np.vstack([1 - np.exp(x_test - mesh),
                               np.exp(x_test - mesh)]),
                    tol=1e-6, max_nodes=20000)
flux_numeric = 2 * math.pi * x_test * profile.sol(x_test)[1]
assert profile.success and abs(flux_numeric / screened(x_test) - 1) < 1e-3

# Compact islands: coverage fixes x, hence the capture number
x_grid = np.logspace(-6, 0.7, 1500)
log_cover_grid = np.log(x_grid * k0(x_grid) / (2 * k1(x_grid)))
capture_grid = screened(x_grid)


def self_consistent(theta_now, adatoms, islands, dimension=2.0):
    """Capture numbers of one adatom (radius one site) and of islands."""
    envelope = islands * (theta_now / islands)**(2 / dimension)
    big = np.interp(math.log(envelope), log_cover_grid, capture_grid)
    small = 3.0
    for _ in range(6):
        small = screened(math.sqrt(big * islands + 2 * small * adatoms))
    return small, big


log_ratios = [1e9, 1e11]
compact = [grow_islands(r, 1, weights, self_consistent, theta)[-1]
           for r in log_ratios]
compact_exponent = slope(log_ratios, compact)
middle = grow_islands(1e10, 1, weights, self_consistent, theta)
small_middle = self_consistent(theta, middle[0], middle[1])[0]
predicted_exponent = 1 / (3 - small_middle / (4 * math.pi))
assert abs(compact_exponent - predicted_exponent) < 0.004
assert compact_exponent - 1 / 3 > 0.008
ramified_dimension = 1.7
ramified = [grow_islands(r, 1, weights, lambda t, a, b: self_consistent(
    t, a, b, ramified_dimension), theta)[-1] for r in log_ratios]
ramified_exponent = slope(log_ratios, ramified)
assert ramified_exponent > compact_exponent + 0.005

# ---- Coalescence: overlaps of random discs, then its effect on density
points = np.random.default_rng(4).random((200000, 2))
disc_cover = 0.02
radius = math.sqrt(disc_cover / (math.pi * len(points)))
tree = cKDTree(points, boxsize=1.0)
pairs = (tree.count_neighbors(tree, 2 * radius) - len(points)) / 2
overlap_ratio = pairs / len(points) / (2 * disc_cover)
assert abs(overlap_ratio - 1) < 0.05
merge_factor = ((1 - math.exp(-6 * theta)) / (6 * theta))**(1 / 3)
merged = solve_ivp(lambda t, n: n**-2 - 2 * n, (1e-6, theta),
                   [(3e-6)**(1 / 3)], method="Radau", rtol=1e-8, atol=1e-10)
assert abs(merged.y[0, -1] / (3 * theta)**(1 / 3) / merge_factor - 1) < 1e-3


# ---- Lattice simulation, i = 1, islands kept compact
def simulate(ratio, side, theta_end, seed):
    """Islands per site; atoms landing on an island join it at once."""
    rand = random.Random(seed).random
    area = side * side
    near = [((s % side + 1) % side + s // side * side,
             (s % side - 1) % side + s // side * side,
             (s + side) % area, (s - side) % area) for s in range(area)]
    shell = sorted(((dx, dy) for dx in range(-15, 16)
                    for dy in range(-15, 16)),
                   key=lambda d: d[0]**2 + d[1]**2)
    owner = [0] * area          # 0 empty, -1 adatom, positive: island label
    centre, pointer, adatoms = [0], [0], []

    def enlarge(label):
        cx, cy = centre[label] % side, centre[label] // side
        while True:
            dx, dy = shell[pointer[label]]
            pointer[label] += 1
            place = (cx + dx) % side + side * ((cy + dy) % side)
            if owner[place] == 0:
                owner[place] = label
                return

    deposited, target = 0, int(theta_end * area)
    while deposited < target:
        if rand() * (area + 4 * ratio * len(adatoms)) < area:
            site = int(rand() * area)
            if owner[site] < 0:
                continue
            deposited += 1
            if owner[site] > 0:
                enlarge(owner[site])
                continue
            index = len(adatoms)
            adatoms.append(site)
        else:
            index = int(rand() * len(adatoms))
            old = adatoms[index]
            owner[old] = 0
            site = near[old][int(rand() * 4)]
        contact = -1
        if owner[site]:
            contact = site
        else:
            for q in near[site]:
                if owner[q]:
                    contact = q
                    break
        if contact < 0:
            adatoms[index] = site
            owner[site] = -1
            continue
        last = adatoms.pop()
        if index < len(adatoms):
            adatoms[index] = last
        label = owner[contact]
        if label < 0:
            adatoms.remove(contact)
            label = len(centre)
            centre.append(contact)
            pointer.append(0)
            owner[contact] = label
        enlarge(label)
    return (len(centre) - 1) / area


# ---- Worked example: rough parameters in the regime of Fe on Fe(100)
barrier, prefactor, bond_energy = 0.45, 1e12, 0.60
spacing_nm, temperature, flux = 0.287, 300.0, 0.01
desorption_energy = 3.0


def thermal(t):
    return k_joule * t / e_charge


def diffusion(t):
    return prefactor * math.exp(-barrier / thermal(t)) / 4


D = diffusion(temperature)
ratio_main = D / flux
N_closed = 1e-3
for _ in range(40):             # capture numbers taken at half the coverage
    small_mid, big_mid = self_consistent(theta / 2, 0.0,
                                         N_closed / 2**(1 / 3))
    N_closed = closed_form(ratio_main, 1, 1.0, small_mid, big_mid, theta)

fluxes = [0.1, 0.01, 0.001]
ratios = [D / f for f in fluxes]
theory_runs = [grow_islands(r, 1, weights, self_consistent, theta, 1.0)
               for r in ratios]
theory = [run[-1] for run in theory_runs]
side = 180
simulated = [simulate(r, side, theta, 11 + j) for j, r in enumerate(ratios)]
theory_exponent = slope(ratios, theory)
simulated_exponent = slope(ratios, simulated)
assert abs(N_closed / theory[1] - 1) < 0.2
assert all(abs(s / t - 1) < 0.3 for s, t in zip(simulated, theory))
assert abs(simulated_exponent - theory_exponent) < 0.05

growth_rate = flux / N_closed   # captures per second by an average island


def dimer_decay(t):
    return small_mid * diffusion(t) / (2 * math.exp(bond_energy / thermal(t)))


def stability_gap(t):
    n = closed_form(diffusion(t) / flux, 1, 1.0, small_mid, big_mid, theta)
    return math.log(dimer_decay(t) * n / flux)


limit_temperature = brentq(stability_gap, 300, 900)
dimer_hop = 4 * 0.05 * growth_rate / (big_mid * N_closed)
dimer_barrier = thermal(temperature) * math.log(prefactor / dimer_hop)
desorbed = (prefactor * math.exp(-desorption_energy / thermal(temperature))
            / (big_mid * D * N_closed))
site_cm2 = (spacing_nm * 1e-7)**2

print("TESTS OF THE LAW")
print(f"lattice-gas K_2, K_3 / formula: {law_ratio[0]:.5f}, {law_ratio[1]:.5f}")
print(f"constant captures s_i, s: {fixed_small:.1f}, {fixed_big:.1f}")
print(f"test bond energy / kT: {bond_test:.1f}")
for size, exponent, full, formula in kinetic_rows:
    print(f"i={size}: exponent {exponent:.4f}, i/(i+2) {size/(size+2):.4f}")
    print(f"  N per site at D/F=1e10: full {full:.4e}, formula {formula:.4e}")
print(f"capture at R/xi={x_test}: numeric {flux_numeric:.4f}, "
      f"formula {screened(x_test):.4f}")
print("Self-consistent captures, i=1, D/F from 1e9 to 1e11:")
print(f"  s_1 at D/F=1e10: {small_middle:.3f}")
print(f"  exponent, compact islands: {compact_exponent:.4f}")
print(f"  exponent from log correction: {predicted_exponent:.4f}")
print(f"  exponent, dimension {ramified_dimension}: {ramified_exponent:.4f}")
print(f"disc overlaps / (2 N Z): {overlap_ratio:.3f}")
print("EXAMPLE (rough values, Fe on Fe(100) regime)")
print(f"hop barrier {barrier:.2f} eV, prefactor {prefactor:.0e} 1/s")
print(f"bond {bond_energy:.2f} eV, site spacing {spacing_nm} nm")
print(f"T {temperature:.0f} K, kT {thermal(temperature):.5f} eV")
print(f"flux {flux} ML/s, coverage {theta} ML")
print(f"hop rate {4*D:.3e} 1/s, D {D:.3e} sites^2/s")
print(f"D/F {ratio_main:.3e}")
print(f"captures at half coverage: s_1 {small_mid:.3f}, s {big_mid:.3f}")
print(f"N closed form {N_closed:.3e} per site")
print(f"N closed form {N_closed/site_cm2:.3e} per cm^2")
print(f"mean island spacing {spacing_nm/math.sqrt(N_closed):.2f} nm")
print(f"mean atoms per island {theta/N_closed:.1f}")
print(f"adatom density, full kinetics {theory_runs[1][0]:.3e} per site")
print(f"simulation lattice {side} x {side} sites, one run per flux")
for f, t, s in zip(fluxes, theory, simulated):
    print(f"F={f} ML/s: N kinetics {t:.3e}, simulation {s:.3e} per site")
print(f"exponent: kinetics {theory_exponent:.3f}, "
      f"simulation {simulated_exponent:.3f}")
print("NEGLECTED EFFECTS")
print(f"coalescence factor on N, constant captures: {merge_factor:.3f}")
print(f"average island growth rate F/N {growth_rate:.2f} 1/s")
print(f"dimer dissociation rate {dimer_decay(temperature):.2e} 1/s")
print(f"i=1 limit (dimer dissociation = F/N): {limit_temperature:.0f} K")
print(f"dimer hop barrier for loss at 5% of F/N {dimer_barrier:.3f} eV")
print(f"desorption/capture at {desorption_energy:.1f} eV: {desorbed:.1e}")
print("tests ok")
```

Output:

```
TESTS OF THE LAW
lattice-gas K_2, K_3 / formula: 1.00000, 1.00001
constant captures s_i, s: 3.0, 5.0
test bond energy / kT: 5.0
i=1: exponent 0.3330, i/(i+2) 0.3333
  N per site at D/F=1e10: full 1.5296e-04, formula 1.5326e-04
i=2: exponent 0.4999, i/(i+2) 0.5000
  N per site at D/F=1e10: full 1.2988e-05, formula 1.2993e-05
i=3: exponent 0.5999, i/(i+2) 0.6000
  N per site at D/F=1e10: full 3.1628e-06, formula 3.1642e-06
capture at R/xi=0.4: numeric 4.9257, formula 4.9257
Self-consistent captures, i=1, D/F from 1e9 to 1e11:
  s_1 at D/F=1e10: 1.701
  exponent, compact islands: 0.3454
  exponent from log correction: 0.3491
  exponent, dimension 1.7: 0.3582
disc overlaps / (2 N Z): 0.999
EXAMPLE (rough values, Fe on Fe(100) regime)
hop barrier 0.45 eV, prefactor 1e+12 1/s
bond 0.60 eV, site spacing 0.287 nm
T 300 K, kT 0.02585 eV
flux 0.01 ML/s, coverage 0.1 ML
hop rate 2.756e+04 1/s, D 6.891e+03 sites^2/s
D/F 6.891e+05
captures at half coverage: s_1 2.686, s 3.782
N closed form 4.340e-03 per site
N closed form 5.269e+12 per cm^2
mean island spacing 4.36 nm
mean atoms per island 23.0
adatom density, full kinetics 6.345e-05 per site
simulation lattice 180 x 180 sites, one run per flux
F=0.1 ML/s: N kinetics 8.598e-03, simulation 6.759e-03 per site
F=0.01 ML/s: N kinetics 4.139e-03, simulation 3.241e-03 per site
F=0.001 ML/s: N kinetics 1.923e-03, simulation 1.451e-03 per site
exponent: kinetics 0.325, simulation 0.334
NEGLECTED EFFECTS
coalescence factor on N, constant captures: 0.909
average island growth rate F/N 2.30 1/s
dimer dissociation rate 7.70e-07 1/s
i=1 limit (dimer dissociation = F/N): 525 K
dimer hop barrier for loss at 5% of F/N 0.628 eV
desorption/capture at 3.0 eV: 3.5e-41
tests ok
```
